# Multiplet intensities and splittings in the photoelectron spectrum of O₂

Oxygen gas in a process chamber is ionised by photons, one electron per event. When the molecule starts with unpaired spins, ionising a single orbital level can give several lines. Two rules govern their intensities, and a third gives the splitting between high and low spin for a closed subshell. Where several low-spin levels mix, the splitting is measured to their intensity-weighted mean. Each rule is derived twice below, first by angular-momentum algebra and then by counting Slater determinants.

## Conventions and rules

The model of O₂ has the single configuration $\dots\pi_u^4\pi_g^2$ with ground term $^3\Sigma_g^-$, so the molecular spin is $S=1$. The ion is described with the same (frozen) orbitals, and spin–orbit coupling is left out. Energies are total energies of the ion, so a higher level means a larger ionisation energy.

Let $a_{p\sigma}$ remove an electron of spin $\sigma$ from orbital $p$. The relative intensity of an ion level $F$ is

$$I_F=\frac1{g_0}\sum_{i}\sum_{f\in F}\sum_{p\sigma}\left|\langle f|a_{p\sigma}|i\rangle\right|^2 ,$$

where $i$ runs over the $g_0$ degenerate initial states, $f$ over the components of the level, and $p$ over the orbitals of the ionised subshell. A line area is $I_F$ times a one-electron factor. This factor is taken to be the same for all orbitals of the subshell and all its ion levels, without cross terms between orbitals.

**Rule 1, closed subshell.** Ionising a closed subshell of $d$ degenerate orbitals gives ion spins $S+\tfrac12$ and $S-\tfrac12$ with total intensities

$$I_{S+1/2}=d\,\frac{2S+2}{2S+1},\qquad I_{S-1/2}=d\,\frac{2S}{2S+1},$$

which stand in the ratio $(S+1):S$.

**Rule 2, splitting.** Let the molecule have $2S$ singly occupied orbitals with parallel spins, and let $K_j$ be the exchange integral between the ionised orbital and open orbital $j$. With the mean $\bar K=\sum_jK_j/2S$, and with the open shell kept in its original term,

$$E_{S-1/2}-E_{S+1/2}=(2S+1)\bar K .$$

For a $\sigma$ hole in O₂ the two $K_j$ are equal by symmetry, and the splitting is three times their common value.

**Rule 3, open subshell.** Ionising an open subshell with $n$ electrons gives $I_F=n\,c_F^2$, where $c_F$ is the coefficient of fractional parentage of ion term $F$, normalised to $\sum_Fc_F^2=1$.

## Route 1: angular-momentum algebra

### Intensities for a closed subshell

Average over the $2S+1$ spin orientations of the molecule. Its spin state is then the identity operator on the spin-$S$ space, divided by $2S+1$.

Remove an electron from closed orbital $p$. If the removed spin is up, a down spin stays behind, and conversely. Adding the two cases gives the identity on the spin-$\tfrac12$ space of the remaining electron. The ion is therefore described by

$$\rho=\frac{1}{2S+1}\,\mathbb 1_{S}\otimes\mathbb 1_{1/2}.$$

The intensity with ion spin $S'$ is the trace of $\rho$ with the projector on $S'$. In the product space $S'$ occurs once, with $2S'+1$ states, so each orbital contributes $(2S'+1)/(2S+1)$. Setting $S'=S\pm\tfrac12$ and multiplying by $d$ gives Rule 1. The sum is $2d$, the number of electrons in the subshell.

For O₂ the intensities are:

| Ionised level | High spin | Low spin, total |
|---|---|---|
| $\sigma$ ($d=1$) | $^4\Sigma^-$: 4/3 | $^2\Sigma^-$: 2/3 |
| $\pi_u$ ($d=2$) | $^4\Pi_u$: 8/3 | $^2\Pi_u$: 4/3 |

### Splitting

Two electrons in different orbitals have exchange energy $-K$ in the triplet and $+K$ in the singlet. Since $\mathbf s_1\cdot\mathbf s_2$ equals $\tfrac14$ and $-\tfrac34$ in these states, the energy is that of the operator $-K(\tfrac12+2\,\mathbf s_1\cdot\mathbf s_2)$.

Let $\mathbf s$ be the spin left in the ionised orbital and $\mathbf s_j$ the open-shell spins. The spin-dependent interaction between them is

$$V=-\sum_{j=1}^{2S}K_j\left(\tfrac12+2\,\mathbf s\cdot\mathbf s_j\right).$$

The $2S$ open spins are coupled to their largest total spin, and that spin function is symmetric under exchange of any two of them. All $\mathbf s_j$ then have the same matrix elements within the term, so each may be replaced by $\mathbf S/2S$. This gives

$$V=-S\bar K-2\bar K\,\mathbf s\cdot\mathbf S .$$

From $\mathbf S'^2=\mathbf S^2+\mathbf s^2+2\,\mathbf s\cdot\mathbf S$ one finds $\mathbf s\cdot\mathbf S=S/2$ for $S'=S+\tfrac12$ and $-(S+1)/2$ for $S'=S-\tfrac12$. The two energies are $-2S\bar K$ and $+\bar K$, and their difference is $(2S+1)\bar K$. All other interactions are the same for both spins. This is Rule 2.

### Three doublets from a $\pi_u$ hole

With a hole in $\pi_u$, the pair $\pi_g^2$ can be in any of its three terms. Coupling each to the hole gives:

- $^3\Sigma_g^-$: $^4\Pi_u$ and $^2\Pi_u$
- $^1\Delta_g$: $^2\Pi_u$ and $^2\Phi_u$
- $^1\Sigma_g^+$: $^2\Pi_u$

The three $^2\Pi_u$ functions have equal symmetry, so the electron repulsion mixes them. Write each eigenstate as

$$|k\rangle=t_k|^3\Sigma_g^-\rangle+d_k|^1\Delta_g\rangle+s_k|^1\Sigma_g^+\rangle ,$$

where the labels name the term of $\pi_g^2$. Removing a $\pi_u$ electron leaves $\pi_g^2$ in $^3\Sigma_g^-$, so the amplitude of state $k$ is proportional to $t_k$:

$$I_k=\tfrac43\,t_k^2,\qquad \sum_kI_k=\tfrac43 .$$

The $^2\Phi_u$ level has no $^3\Sigma_g^-$ part and zero intensity.

The sum $\sum_kt_k^2E_k$ is the diagonal energy of the $^3\Sigma_g^-$ function, to which Rule 2 applies. Hence the intensity-weighted mean of the three doublets lies $(2S+1)\bar K$ above $^4\Pi_u$. The rule fixes this mean, while the individual positions depend on the mixing.

### Open subshell

Write the term of $n$ equivalent electrons with the last electron split off:

$$|\ell^n\Gamma\rangle=\sum_Fc_F\,\big|(\ell^{n-1}F)\,\ell;\Gamma\big\rangle .$$

The functions on the right are normalised and mutually orthogonal. Stripping off electron $n$ therefore leaves the rest in $F$ with probability $c_F^2$. By antisymmetry each of the $n$ electrons contributes equally, so $I_F=n\,c_F^2$, which is Rule 3. For $\pi_g^2$ in O₂ there is one ion term, $^2\Pi_g$. Thus $c_F^2=1$ and $I=2$.

A model $\pi^3$ shell shows a real distribution. Its four states form one $^2\Pi$ term. Averaging over them gives

$$I_F=\frac14\,\mathrm{Tr}\Big(P_F\sum_{p\sigma}a_{p\sigma}a^\dagger_{p\sigma}\Big)=\frac{2\dim F}{4},$$

because each $\pi^2$ state has two empty spin orbitals. The dimensions of $^3\Sigma^-$, $^1\Delta$ and $^1\Sigma^+$ are 3, 2 and 1. The intensities are $\tfrac32$, $1$ and $\tfrac12$, and $c_F^2=I_F/3$ equals $\tfrac12$, $\tfrac13$ and $\tfrac16$.

## Route 2: counting determinants

### Intensities for a closed subshell

Start from one molecular state, $M_S=S$, in which all $2S$ open orbitals hold up spins. Ionise a closed orbital $c$.

1. Removing the down electron leaves $2S+1$ unpaired up spins. This determinant $A$ has $M=S+\tfrac12$, the largest spin projection available. It belongs wholly to $S'=S+\tfrac12$ and contributes 1.
2. Removing the up electron leaves a determinant $D$ with $c$ down and the open orbitals up.

To split $D$ by spin, apply the lowering operator to $A$. The result is a sum of $2S+1$ determinants, each with one spin flipped. After normalisation every one has amplitude $1/\sqrt{2S+1}$, and $D$ is one of them. A fraction $1/(2S+1)$ of $D$ thus has spin $S+\tfrac12$. The remainder has $M=S-\tfrac12$ and is orthogonal to the high-spin state, so its spin is $S-\tfrac12$.

Adding the two removals,

$$I_{S+1/2}=1+\frac1{2S+1}=\frac{2S+2}{2S+1},\qquad I_{S-1/2}=\frac{2S}{2S+1}$$

per orbital. The operator $\sum_\sigma a^\dagger_{p\sigma}P_{S'}a_{p\sigma}$ is unchanged by spin rotations, so the other values of $M_S$ give the same result. This is Rule 1 again.

### Splitting

Exchange lowers the energy of a determinant by $K$ for each pair of parallel spins in different orbitals. In $A$ the electron in $c$ is parallel to all open spins, and in $D$ to none. All other terms agree, so

$$\langle D|H|D\rangle-E_{S+1/2}=\sum_jK_j=2S\bar K .$$

The Hamiltonian does not connect different total spins. The mean energy of $D$ is therefore the weighted mean

$$\langle D|H|D\rangle=\frac{1}{2S+1}E_{S+1/2}+\frac{2S}{2S+1}E_{S-1/2}.$$

Solving the two equations gives $E_{S-1/2}-E_{S+1/2}=\frac{2S+1}{2S}\,2S\bar K=(2S+1)\bar K$, which is Rule 2.

### The full $\pi_u$ problem

Use complex orbitals $u_\pm$ and $g_\pm$ with angular factors $e^{\pm i\varphi}$ and real remaining factors. The ion states with axial angular momentum $+1$ and $M=\tfrac12$ are spanned by four determinants:

$$\begin{aligned}
D_1&=|u_+{\uparrow}\,u_+{\downarrow}\,u_-{\downarrow}\,g_+{\uparrow}\,g_-{\uparrow}|,&
D_2&=|u_+{\uparrow}\,u_+{\downarrow}\,u_-{\uparrow}\,g_+{\downarrow}\,g_-{\uparrow}|,\\
D_3&=|u_+{\uparrow}\,u_+{\downarrow}\,u_-{\uparrow}\,g_+{\uparrow}\,g_-{\downarrow}|,&
D_4&=|u_+{\uparrow}\,u_-{\uparrow}\,u_-{\downarrow}\,g_+{\uparrow}\,g_+{\downarrow}|.
\end{aligned}$$

Five integrals enter:

- $K_0$, exchange between $u_+$ and $g_+$, or between $u_-$ and $g_-$
- $K_2$, exchange between $u_+$ and $g_-$, or between $u_-$ and $g_+$
- $G$, exchange between $g_+$ and $g_-$
- $K_u$, exchange between $u_+$ and $u_-$
- $L$, the Coulomb repulsion between the products $u_+^*u_-$ and $g_-^*g_+$

The direct Coulomb energy is common to all four determinants, because $u_+$ and $u_-$ have equal densities, as do $g_+$ and $g_-$. Each determinant also has one pair of parallel spins in $u_+$ and $u_-$, which contributes $-K_u$. Take the energy zero so that the direct part and a common $-(K_0+K_2+K_u)$ drop out. The Slater–Condon rules then give

$$H=\begin{pmatrix}
-G&-K_2&-K_0&-K_0\\
-K_2&-K_0&-G&L\\
-K_0&-G&-K_2&K_0-L\\
-K_0&L&K_0-L&-K_2
\end{pmatrix}.$$

Diagonal entries count parallel pairs, less the common part. Among $D_1$, $D_2$ and $D_3$, two determinants differ by swapping the spins of two orbitals, which gives minus their exchange integral.

Coupling to $D_4$ moves one electron from $u_-$ to $u_+$ and one from $g_+$ to $g_-$, or crosswise. For $D_2$ the moved spins are opposite and the direct term $L$ remains. For $D_3$ they are parallel, giving $L-K_0$. For $D_1$ the crosswise term $K_0$ remains. Aligning the orbital order takes two interchanges for $D_2$ and one for $D_1$ and $D_3$, hence the signs.

The vector $(1,1,1,0)/\sqrt3$ is an eigenvector with energy $-G-K_0-K_2$. It is the $M=\tfrac12$ component of $^4\Pi_u$. The other three eigenvectors are the three $^2\Pi_u$ states.

Removing $u_-{\uparrow}$ from the molecule with $M_S=1$ produces $D_1$, up to a sign. State $k$ thus receives $w_k=|\langle k|D_1\rangle|^2$. A hole in $u_+$ gives the mirror image, so $I_k=2w_k$ for each doublet. The quartet has $w=\tfrac13$, which leaves $\tfrac23$ for the doublets and a total doublet intensity of $\tfrac43$.

For the mean energy, $\sum_kw_kE_k=H_{11}=-G$ over all four states. Taking out the quartet and dividing by $\tfrac23$ places the doublet mean at $-G+\tfrac12(K_0+K_2)$. This is $\tfrac32(K_0+K_2)=(2S+1)\bar K$ above the quartet, as in Route 1.

### A numerical example

Take assumed model values $G$ = 1.0 eV, $K_0$ = 2.0 eV, $K_2$ = 0.8 eV and $L$ = 0.8 eV. Then $\bar K$ = 1.40 eV, and diagonalising $H$ gives:

| Ion state | Energy above $^4\Pi_u$ (eV) | Intensity $I$ |
|---|---|---|
| $^4\Pi_u$ | 0 | 2.67 |
| first $^2\Pi_u$ | 0.999 | 0.537 |
| second $^2\Pi_u$ | 3.15 | 0.0221 |
| third $^2\Pi_u$ | 6.45 | 0.775 |

The intensity-weighted mean of the doublets is 4.20 eV above the quartet, equal to $(2S+1)\bar K$. In this model the second doublet carries less than a tenth of the doublet intensity. The first doublet lies below the mean, so dividing its distance from the quartet by $2S+1$ would give too small a $\bar K$. The rule calls for the weighted mean of all three lines.

### Open subshell

For a normalised state $\Psi$ of $n$ electrons, $a_{p\sigma}$ gives $\sqrt n$ times the overlap of one electron coordinate with spin orbital $p\sigma$, up to a sign. Squaring and summing over the components of $F$ gives $n$ times the parentage weight $c_F^2$, which is Rule 3. Determinants supply the weights by counting.

For the model $\pi^3$ shell take $|\pi_+{\uparrow}\,\pi_+{\downarrow}\,\pi_-{\uparrow}|$:

- Removing $\pi_-{\uparrow}$ leaves $\pi_+^2$, which is $^1\Delta$: weight 1.
- Removing $\pi_+{\downarrow}$ leaves two parallel spins, which is $^3\Sigma^-$: weight 1.
- Removing $\pi_+{\uparrow}$ leaves opposite spins in $\pi_+$ and $\pi_-$, half $^3\Sigma^-$ and half $^1\Sigma^+$.

The totals are $\tfrac32$ for $^3\Sigma^-$, $1$ for $^1\Delta$ and $\tfrac12$ for $^1\Sigma^+$, as found by the trace. For $\pi_g^2$ in O₂, either removal leaves $^2\Pi_g$, and $I=2$.

## What each route assumes

**Both routes** assume a single initial configuration, frozen orbitals, no spin–orbit coupling, and a common one-electron factor within the subshell. The mixing of the three doublets is confined to the configuration $\pi_u^3\pi_g^2$.

**Route 1** assumes randomly oriented molecular spins. Its intensity argument uses the total spin $S$ of the open shell and no details of its orbitals, so it holds for any open-shell term. Its splitting argument adds that $2S$ singly occupied orbitals carry the largest possible spin. The parentage argument uses the antisymmetry of equivalent electrons, and the $\pi^3$ trace also uses that the shell has a single term.

**Route 2** assumes an initial state that is one determinant with $2S$ parallel open-shell spins, both for the closed-subshell intensities and for the splitting. It needs no spin average at the start, since rotational invariance carries the result to the other orientations. The $4\times4$ matrix also assumes axial symmetry, which makes the densities of $u_+$ and $u_-$ equal, and likewise those of $g_+$ and $g_-$. The $\pi^3$ count uses one determinant of the $^2\Pi$ term, and symmetry gives the same weights for its partners.